# Ionic Weight in the Ground State of a Half-Filled Hubbard Dimer

## Problem

Two equivalent sites, 1 and 2, each carry one orbital, and the two orbitals are orthonormal. The sites share two electrons, which is half filling. The Hamiltonian is

$$H=T+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad T=-t\sum_{\sigma=\uparrow,\downarrow}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right),$$

with hopping $t>0$, on-site repulsion $U\ge 0$ and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$. A configuration is called ionic if both electrons are on the same site, and covalent if there is one electron on each.

For $U=4t$, what is the total probability $w$ of finding the ground state in an ionic configuration?

The question concerns a probability, not an amplitude or a share of the energy, and both ionic configurations are counted. The algebra is in atomic units; numerical energies are in eV.

## A tempting solution

Since the repulsion is four times the hopping, treat $T$ as a perturbation. Without hopping, the lowest states have one electron per site and zero energy. Name the configurations

$$X=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad Y=c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,\quad D_i=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle ,$$

and start from the covalent singlet $C=(X-Y)/\sqrt2$.

To apply $T$, note that $[c^\dagger_a c_b,c^\dagger_d]=\delta_{bd}\,c^\dagger_a$ and that $c^\dagger_a c_b$ gives zero on the vacuum. A hopping term therefore replaces the creator $c^\dagger_b$ by $c^\dagger_a$ in the same place, without a sign. Signs enter only when the creators are afterwards put into standard order.

In $X$, the down electron can move to site 1, giving $D_1$, or the up electron can move to site 2, giving $D_2$. Hence

$$TX=-t(D_1+D_2).$$

In $Y$, the same two kinds of move give $c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}|0\rangle=-D_1$ and $c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}|0\rangle=-D_2$, so

$$TY=+t(D_1+D_2).$$

With the even ionic state $I=(D_1+D_2)/\sqrt2$, subtraction gives

$$TC=\frac{-t-t}{\sqrt2}(D_1+D_2)=-2t\,I .$$

The state $I$ costs an energy $U$. First-order perturbation theory gives its amplitude as

$$\frac{\langle I|T|C\rangle}{0-U}=\frac{-2t}{-U}=\frac{2t}{U}=\frac12 ,$$

and squaring it gives

$$w\approx\frac{4t^2}{U^2}=\frac14 .$$

The attempt concludes that the ionic weight is 25 percent.

## Where it fails

The matrix element $-2t$ is right. The fault is in treating the admixture as small: its first-order amplitude is $2t/U$, and here that is one half. Two approximations then break down together.

First, the state $C+\tfrac12 I$ is not normalized. Its squared norm is $1+\tfrac14$, so its ionic probability is

$$\frac{1/4}{1+1/4}=\frac15,$$

not $\tfrac14$. The difference is of higher order in $t/U$, but it is not negligible here.

Second, normalization alone does not repair the result, because the energy denominator is also wrong. Suppose that the ground state is $\psi=aC+bI$ with energy $E$. The hopping operator turns a doubly occupied site into two singly occupied ones, so $\langle I|T|I\rangle=0$. The component of $H\psi=E\psi$ along $I$ is then

$$-2t\,a+U\,b=E\,b\qquad\Longrightarrow\qquad \frac ba=\frac{2t}{U-E}.$$

The attempt put $E=0$, the energy without hopping. But hopping lowers the energy, so $E<0$, the denominator exceeds $U$, and $b/a$ is less than $\tfrac12$. The weight must be below one fifth. Finding it requires $E$ itself, and hence the solution of the eigenvalue problem without expansion.

## Right solution

**All six states.** Two electrons in four spin orbitals have six configurations. An orthonormal basis consists of $C$, $I$, the odd ionic state $A=(D_1-D_2)/\sqrt2$, and the three triplet states

$$\frac{X+Y}{\sqrt2},\qquad c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle,\qquad c^\dagger_{1\downarrow}c^\dagger_{2\downarrow}|0\rangle .$$

The triplets have energy zero. For the first, $TX+TY=0$ by the results above. For the other two, every hop would put two electrons of equal spin into one orbital, which the Pauli principle forbids. None of the three has a doubly occupied site, so the repulsion also gives zero.

For the ionic states, replace creators in $D_1$. Moving the up electron gives $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-Y$, and moving the down electron gives $c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=X$. Therefore

$$TD_1=-t(X-Y)=-\sqrt2\,t\,C .$$

In $D_2$, moving the up electron gives $X$ and moving the down electron gives $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-Y$, so $TD_2=-\sqrt2\,t\,C$ as well. The sum and the difference are

$$TI=\frac{-2\sqrt2\,t}{\sqrt2}\,C=-2t\,C,\qquad TA=0 .$$

Both ionic states have one doubly occupied site and acquire the energy $U$ from the repulsion. Altogether

$$HC=-2t\,I,\qquad HI=-2t\,C+U\,I,\qquad HA=U\,A .$$

**Energies.** Only $C$ and $I$ are coupled. In the basis $(C,I)$,

$$H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}.$$

Its characteristic equation is $-E(U-E)-4t^2=0$, or $E^2-UE-4t^2=0$. With $R=\sqrt{U^2+16t^2}$ the roots are

$$E_\pm=\frac{U\pm R}{2}.$$

Because $R>U$ for $t>0$, the root $E_-$ is negative. It lies below the triplets at $0$, below $A$ at $U\ge0$, and below $E_+$. The ground state is thus a unique singlet made of $C$ and $I$, as was supposed when the fault was located.

**Weight.** The matrix is real and its lower eigenvalue is not degenerate, so the ground state can be written with real coefficients as $\psi=\cos\theta\,C+\sin\theta\,I$. Its energy is

$$E(\theta)=U\sin^2\theta-4t\sin\theta\cos\theta .$$

The factor 4 is the off-diagonal element $2t$ counted twice, once for each order of $C$ and $I$. With $\sin^2\theta=\tfrac12(1-\cos2\theta)$ and $2\sin\theta\cos\theta=\sin2\theta$,

$$E(\theta)=\frac U2-\frac12\left(U\cos2\theta+4t\sin2\theta\right).$$

Define an angle $\varphi$ by $U=R\cos\varphi$ and $4t=R\sin\varphi$, which is possible because $U^2+16t^2=R^2$. Then

$$E(\theta)=\frac U2-\frac R2\cos(2\theta-\varphi).$$

The minimum is at $2\theta=\varphi$, where the energy is $E_-$, as it must be. The ionic probability follows:

$$w=\sin^2\theta=\frac{1-\cos\varphi}{2}=\frac12\left(1-\frac{U}{\sqrt{U^2+16t^2}}\right).$$

For $U=4t$, $R=4\sqrt2\,t$ and $\cos\varphi=1/\sqrt2$. Therefore $\theta=\pi/8$ and

$$w=\frac12\left(1-\frac1{\sqrt2}\right)=\frac{2-\sqrt2}{4}\approx0.146 .$$

The ionic configurations make up about 14.6 percent of the ground state. Since $D_1$ and $D_2$ enter $I$ with equal amplitudes, each has half of this, 7.3 percent.

**A check through the energy.** In the two-electron space, the operator $\sum_i n_{i\uparrow}n_{i\downarrow}$ equals 1 on $D_1$ and $D_2$ and 0 on the four covalent configurations. It is the projector on the ionic configurations, and its expectation value is $w$. For a normalized eigenstate, the derivative of the energy with respect to a parameter is the expectation value of the derivative of $H$, because the terms from the change of the state add up to $E$ times the derivative of the norm, which vanishes. Thus

$$w=\frac{dE_-}{dU}=\frac12\left(1-\frac{U}{R}\right),$$

in agreement with the weight read from the eigenvector. Numerical diagonalization in the two-electron sector, with the operators built as matrices in the full Fock space, tests both routes, the second by finite differences of the ground energy.

## Numbers for one parameter set

Take the round values $t=0.50$ eV and $U=2.00$ eV, which do not represent a particular material. Then

$$R=\sqrt{2.00^2+16(0.50)^2}\ \text{eV}=\sqrt8\ \text{eV}\approx2.828\ \text{eV},$$

and

$$E_-=\frac{2.00-2.828}{2}\ \text{eV}=-0.414\ \text{eV},$$

or $-0.0152$ hartree. The triplets lie 0.414 eV above the ground state.

The corrected amplitude ratio can now be evaluated:

$$\frac ba=\frac{2t}{U-E_-}=\frac{1.00}{2.414}=0.414 .$$

This agrees with the amplitudes from diagonalization, 0.383 for $I$ and 0.924 for $C$. The square of the first is 0.146. An amplitude of 38 percent and a probability of 14.6 percent describe the same state, so it matters which is quoted.

The energy has two parts. The repulsion contributes

$$Uw=2.00\times0.1464\ \text{eV}=0.293\ \text{eV},$$

and the hopping contributes

$$-2t\sin2\theta=-1.00\times0.707\ \text{eV}=-0.707\ \text{eV}.$$

Their sum is $-0.414$ eV. The admixture of ionic configurations costs repulsion energy, but without it the hopping energy of this singlet would be zero.

## Strong and weak repulsion

**Strong repulsion.** Let $x=4t/U$. Expanding $(1+x^2)^{-1/2}=1-\tfrac12x^2+\tfrac38x^4-\dots$ gives

$$w=\frac12\left[1-(1+x^2)^{-1/2}\right]=\frac{x^2}{4}-\frac{3x^4}{16}+\dots=\frac{4t^2}{U^2}-\frac{48t^4}{U^4}+\dots$$

The leading term is the result of the tempting solution, which is therefore a correct asymptotic law used outside its range. At $U=16t$ it gives $4/256$, or 1.56 percent, against 1.49 percent from diagonalization. At $U=4t$ we have $x=1$. The function $(1+x^2)^{-1/2}$ has branch points at $x=\pm i$, so its series has radius of convergence 1, and the problem sits on the edge of that range. The first term is $\tfrac14$ and the first two add up to $\tfrac1{16}$; neither is a useful estimate.

**Weak repulsion.** For $U\ll4t$, $R\approx4t$ up to a relative correction of order $U^2/t^2$, and

$$w\approx\frac12-\frac{U}{8t}.$$

At $U=t$ this gives 37.5 percent, against 37.9 percent from diagonalization. At $U=0$ both electrons occupy the bonding orbital, created by $b^\dagger_\sigma=(c^\dagger_{1\sigma}+c^\dagger_{2\sigma})/\sqrt2$:

$$b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle=\frac12(D_1+D_2+X-Y)=\frac{I+C}{\sqrt2}.$$

The minus sign comes from $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}=-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}$. This state has $\theta=\pi/4$ and an ionic weight of one half. If it is kept unchanged when the repulsion is switched on, its energy is $E(\pi/4)=U/2-2t$. At $U=4t$ that is zero, level with the triplets and, for the parameters above, 0.414 eV above the true ground state. The correlated state gains this energy by reducing the ionic weight from 50 to 14.6 percent, at the price of some hopping energy.

## Physical reading and limits of the result

The weight $w$ also measures the charge fluctuation on a site. With $n_1=n_{1\uparrow}+n_{1\downarrow}$, the quantity $(n_1-1)^2$ is 1 in both ionic configurations and 0 in the covalent ones, while $(n_{1\uparrow}-n_{1\downarrow})^2$ has the opposite values. Hence

$$\langle(n_1-1)^2\rangle=w,\qquad \langle(n_{1\uparrow}-n_{1\downarrow})^2\rangle=1-w .$$

At $U=4t$ a site carries a single spin with probability 85.4 percent. The electrons are largely, but not fully, localized one to a site.

In a correlated oxide, a change of bond length or bond angle can alter the hopping. The response of the dimer follows from $\tan\varphi=4t/U$. At fixed $U$, differentiation with respect to $\ln t$ gives $d\varphi/d\ln t=\sin\varphi\cos\varphi$, and therefore

$$\frac{dw}{d\ln t}=\frac12\sin\varphi\,\frac{d\varphi}{d\ln t}=\frac12\sin^2\varphi\cos\varphi .$$

At $\varphi=\pi/4$ this is $\sqrt2/8\approx0.18$, so a 10 percent rise of $t$ should add about 1.8 percentage points. Diagonalization at $t=0.55$ eV gives 16.4 percent, a rise of 1.7 points; the estimate linear in $\delta t/t=0.10$, 1.77 points, is slightly above the exact rise of 1.72, while the estimate linear in $\ln t$, with the step $\ln1.1=0.095$, gives 1.68 and is slightly below it.

This response is smooth. For $t>0$ the formula for $w$ has no singularity at any real $U$, so the dimer has a crossover and no metal–insulator transition. It shows the local competition between hopping and repulsion that also acts in a transition driven by repulsion, but it does not describe such a transition in an extended solid, where many sites and lattice distortion can take part.

The value 14.6 percent also depends on the assumptions of the problem:

- The division into ionic and covalent parts refers to orthonormal site orbitals. Mixing the two orbitals into new ones, such as the bonding and antibonding orbitals, can change how the same state is divided.
- A repulsion $Vn_1n_2$ between the sites raises the covalent states by $V$ and leaves the ionic ones unchanged. The energy difference between $I$ and $C$ becomes $U-V$, which replaces $U$ in the formula for $w$.
- A site-energy difference, $\tfrac12\Delta(n_1-n_2)$, turns $I$ into $\Delta A$. The odd ionic state then mixes in, and the two-state solution no longer holds.
- The result is for the ground state. In a thermal average at $U=4t$, the ionic weight first falls as the temperature rises, since the triplets have no ionic part. At higher temperatures it rises again, because the excited ionic singlets are populated too. When all six states are equally populated it is $2/6$, or one third.

The numerical output below lists the spectrum and the amplitudes for the parameter set above, and the ionic weight for several values of $U/t$.

## Calculated quantities

```
hopping t = 0.50 eV
on-site repulsion U = 2.00 eV
ratio U/t = 4.00
two-electron energies (eV): -0.4142 0.0000 0.0000 0.0000 2.0000 2.4142
ground energy = -0.41421 eV
ground energy = -0.015222 hartree
singlet-triplet gap = 0.41421 eV
covalent amplitude = 0.92388
ionic amplitude = 0.38268
mixing angle = 22.500 degrees
total ionic weight = 0.146447 = 14.64 percent
weight of each ionic configuration = 7.32 percent
covalent weight = 85.36 percent
hopping energy = -0.70711 eV
interaction energy = 0.29289 eV
leading large-U estimate of weight = 25.00 percent
bonding-orbital state: ionic weight = 50.00 percent
bonding-orbital state: energy = 0.00000 eV
raised hopping = 0.550 eV, U/t = 3.636
ionic weight at raised hopping = 16.37 percent
U/t =  0: ionic weight = 50.00 percent
U/t =  1: ionic weight = 37.87 percent
U/t =  2: ionic weight = 27.64 percent
U/t =  4: ionic weight = 14.64 percent
U/t =  8: ionic weight = 5.28 percent
U/t = 16: ionic weight = 1.49 percent
```
